# The forward barrier of a tilted cosine potential: a numerical check

```python
"""
Result under test: for U(x) = -(V0/2) cos(2 pi x/a) - F x the forward barrier is
    V0 [ sqrt(1-f^2) - f arccos f ],   f = F/Fc,   Fc = pi V0/a,
and it vanishes as (2 sqrt2/3) V0 (1-f)^(3/2) when f -> 1.
V0: trough-to-crest height without force (eV);  a: period (nm);  F: force (eV/nm).
Barriers are found by numerical search on U itself and compared with the formulas.
Example: singly charged ion in SiO2, rough typical parameters.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs (rough typical or round values) ----------
V0 = 1.0                 # eV
period = 0.5             # nm
temperature = 400.0      # K
mass_u = 60.0            # atomic mass units
field_main = 8.0         # MV/cm
field_breakdown = 10.0   # MV/cm, rough
permittivity = 3.9       # relative, static, rough
barrier_spread = 0.1     # eV, rough scale of disorder
length_spread = 0.1      # nm, rough scale of disorder
ion_sheet = 1.0e12       # ions per cm^2

MVCM_TO_VNM = 0.1        # 1 MV/cm = 0.1 V/nm
kB = const.k / const.e   # eV/K
kT = kB * temperature
mass = mass_u * const.atomic_mass
critical_force = np.pi * V0 / period


# ---------- derived formulas ----------
def barrier_formula(f, height=V0):
    return height * (np.sqrt(1 - f**2) - f * np.arccos(f))


def three_halves(f, height=V0):
    return height * 2 * np.sqrt(2) / 3 * (1 - f)**1.5


def omega_formula(f):
    stiffness = 2 * np.pi**2 * V0 / period**2 * np.sqrt(1 - f**2)  # eV/nm^2
    return np.sqrt(stiffness * const.e * 1e18 / mass)              # rad/s


# ---------- direct search on the potential ----------
def potential(x, force):
    return -0.5 * V0 * np.cos(2 * np.pi * x / period) - force * x


def find_extremum(force, low, high, sign):
    found = minimize_scalar(lambda x: sign * potential(x, force),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-11})
    return found.x


def landscape(force):
    well = find_extremum(force, -period / 4, period / 4, 1)
    right = find_extremum(force, period / 4, 3 * period / 4, -1)
    left = find_extremum(force, -3 * period / 4, -period / 4, -1)
    return left, well, right


def searched_barrier(force):
    left, well, right = landscape(force)
    return potential(right, force) - potential(well, force)


# Barriers both ways, slope of the barrier with force, and curvatures.
for f in (0.0, 0.1, 0.35, 0.6, 0.85, 0.97):
    force = f * critical_force
    left, well, right = landscape(force)
    forward = potential(right, force) - potential(well, force)
    backward = potential(left, force) - potential(well, force)
    assert abs(forward - barrier_formula(f)) < 1e-9
    assert abs(backward - barrier_formula(-f)) < 1e-9
    assert abs(backward - forward - force * period) < 1e-9
    assert abs((right - well) - period * np.arccos(f) / np.pi) < 1e-6
    if f > 0:
        step = 1e-4
        slope = (searched_barrier(force + step)
                 - searched_barrier(force - step)) / (2 * step)
        assert abs(slope + (right - well)) < 1e-5
    h = 1e-3
    for place, sign in ((well, 1), (right, -1)):
        curvature = (potential(place + h, force) + potential(place - h, force)
                     - 2 * potential(place, force)) / h**2
        omega = np.sqrt(sign * curvature * const.e * 1e18 / mass)
        assert abs(omega / omega_formula(f) - 1) < 1e-4

# Just below the critical force U still rises somewhere; just above, nowhere.
grid = np.linspace(0, period, 20001)
assert np.any(np.diff(potential(grid, 0.999 * critical_force)) > 0)
assert np.all(np.diff(potential(grid, 1.001 * critical_force)) < 0)

# Weak force: the linear law misses +V0 f^2/2.
f_small = 0.01
linear_small = V0 - f_small * critical_force * period / 2
missed = searched_barrier(f_small * critical_force) - linear_small
assert abs(missed / (V0 * f_small**2) - 0.5) < 1e-4

# Ratio of the full barrier to the three-halves law: falls steadily towards 1.
f_values = np.linspace(0, 0.98, 50)
ratios = np.array([searched_barrier(f * critical_force) / three_halves(f)
                   for f in f_values])
assert np.all(np.diff(ratios) < 0) and ratios[-1] > 1
assert abs(ratios[0] - 3 / (2 * np.sqrt(2))) < 1e-9

# Close to the critical force, in high precision, for one and two harmonics.
mp.mp.dps = 40


def merging_barrier(gap, second):
    """Barrier and its local cubic estimate at force (1-gap) times critical."""
    def shape(t):
        return -(mp.cos(t) + second * mp.cos(2 * t)) / 2

    def slope(t):
        return (mp.sin(t) + 2 * second * mp.sin(2 * t)) / 2

    def bend(t):
        return (mp.cos(t) + 4 * second * mp.cos(2 * t)) / 2

    steep = mp.findroot(bend, (mp.mpf("1.2"), mp.mpf("1.4")))
    third = (mp.sin(steep) + 8 * second * mp.sin(2 * steep)) / 2
    missing = gap * slope(steep)
    pull = slope(steep) - missing
    reach = mp.sqrt(2 * missing / third)
    low = mp.findroot(lambda t: slope(t) - pull,
                      (steep - 1.2 * reach, steep - 1.1 * reach))
    high = mp.findroot(lambda t: slope(t) - pull,
                       (steep + 1.2 * reach, steep + 1.1 * reach))
    assert low < steep < high
    height = shape(high) - shape(low) - pull * (high - low)
    cubic = 4 * mp.sqrt(2) / 3 * missing**mp.mpf("1.5") / mp.sqrt(third)
    return height, cubic


exponents = []
for second in (mp.mpf(0), mp.mpf("0.1")):
    wide, wide_cubic = merging_barrier(mp.mpf("1e-4"), second)
    close, close_cubic = merging_barrier(mp.mpf("1e-5"), second)
    exponents.append(float(mp.log(wide / close) / mp.log(10)))
    assert abs(exponents[-1] - 1.5) < 1e-3
    assert abs(close / close_cubic - 1) < 1e-3
    if second == 0:
        prefactor = float(close / mp.mpf("1e-5")**mp.mpf("1.5"))
        correction = float((wide / wide_cubic - 1) / mp.mpf("1e-4"))
        assert abs(prefactor - 2 * np.sqrt(2) / 3) < 1e-5
        assert abs(correction - 1 / 20) < 1e-4

# ---------- worked example ----------
force_main = field_main * MVCM_TO_VNM
f_main = force_main / critical_force
barrier_main = searched_barrier(force_main)
assert abs(barrier_main - barrier_formula(f_main)) < 1e-9
linear_main = V0 - force_main * period / 2
law_main = three_halves(f_main)
omega_main = omega_formula(f_main)
rate_main = omega_main / (2 * np.pi) * np.exp(-barrier_main / kT)


def classical_rate(thermal):
    """One-way thermal flux over the top divided by the well population."""
    left, well, right = landscape(force_main)
    top = potential(right, force_main)
    bottom = potential(well, force_main)
    population = quad(lambda x: np.exp(-(potential(x, force_main) - bottom)
                                       / thermal),
                      left, right, points=[well], epsabs=1e-13, limit=200)[0]
    speed = np.sqrt(thermal * const.e / (2 * np.pi * mass)) * 1e9  # nm/s
    return speed * np.exp(-(top - bottom) / thermal) / population


def harmonic_rate(thermal):
    return omega_main / (2 * np.pi) * np.exp(-barrier_main / thermal)


anharmonic = classical_rate(kT) / harmonic_rate(kT) - 1
anharmonic_cold = classical_rate(kT / 2) / harmonic_rate(kT / 2) - 1
assert abs(anharmonic) < 0.03                        # expected order kT/V0
assert abs(anharmonic_cold / anharmonic - 0.5) < 0.1  # and linear in kT

# Quantum correction: parabolic-barrier transmission and oscillator level sum.
quantum = const.hbar * omega_main / const.e / kT
transmission = quad(lambda u: np.exp(-u) / (1 + np.exp(-2 * np.pi * u / quantum)),
                    -3, 60, points=[-0.2, 0, 0.2, 2], limit=200)[0]
levels = np.arange(2000)
quantum_population = np.sum(np.exp(-(levels + 0.5) * quantum))
quantum_factor = transmission / (quantum * quantum_population)
assert abs(quantum_factor - np.sinh(quantum / 2) / np.sin(quantum / 2)) < 1e-6

# Other neglected effects. Scaling the whole tilt by the Lorentz factor is only a
# formal case: a real local field averages to the applied field over a period.
lorentz = (permittivity + 2) / 3
barrier_local = searched_barrier(lorentz * force_main)
barrier_high = barrier_formula(force_main * period / (np.pi * (V0 + barrier_spread)),
                               V0 + barrier_spread)
long_period = period + length_spread
barrier_long = barrier_formula(force_main * long_period / (np.pi * V0))
sheet_field = (ion_sheet * 1e4 * const.e
               / (permittivity * const.epsilon_0)) / 1e8  # MV/cm
f_thermal = brentq(lambda f: barrier_formula(f) - kT, 0.0, 0.9999)
f_thermal_law = 1 - (3 * kT / (2 * np.sqrt(2) * V0))**(2 / 3)
assert abs(searched_barrier(f_thermal * critical_force) - kT) < 1e-8
critical_field = critical_force / MVCM_TO_VNM
hartree = const.physical_constants["Hartree energy in eV"][0]

# ---------- output ----------
print(f"V0 = {V0:.2f} eV, a = {period:.2f} nm, T = {temperature:.0f} K")
print(f"ion mass = {mass_u:.0f} u, charge = +1 e, kT = {kT:.5f} eV")
print(f"critical force = {critical_force:.4f} eV/nm")
print(f"critical field = {critical_field:.2f} MV/cm")
print("Approach to the critical force (barriers in eV):")
print("  f      full      3/2 law   ratio")
for f in (0.0, 0.5, 0.8, 0.9, 0.95, 0.98):
    full = searched_barrier(f * critical_force)
    print(f"  {f:.2f}   {full:.6f}  {three_halves(f):.6f}  "
          f"{full / three_halves(f):.5f}")
print(f"fitted exponent, cosine = {exponents[0]:.6f}")
print(f"fitted exponent, two harmonics = {exponents[1]:.6f}")
print(f"prefactor/V0 found near f=1 = {prefactor:.6f}")
print(f"relative correction / (1-f) = {correction:.5f}")
print("SiO2 example (barriers in eV):")
print("  MV/cm  f        full     linear   linear/full rate")
for field in (2.0, 5.0, field_main, field_breakdown):
    force = field * MVCM_TO_VNM
    full = searched_barrier(force)
    linear = V0 - force * period / 2
    print(f"  {field:4.1f}   {force / critical_force:.5f}  {full:.5f}  "
          f"{linear:.5f}  {np.exp((full - linear) / kT):.3f}")
print(f"Main case, field = {field_main:.1f} MV/cm:")
print(f"force = {force_main:.3f} eV/nm, f = {f_main:.5f}")
print(f"barrier = {barrier_main:.5f} eV = {barrier_main / hartree:.6f} hartree")
print(f"linear law error = {1000 * (linear_main - barrier_main):.2f} meV")
print(f"3/2 law barrier = {law_main:.5f} eV")
print(f"3/2 law rate / full rate = {np.exp((barrier_main - law_main) / kT):.3f}")
print(f"attempt frequency = {omega_main / (2e12 * np.pi):.4f} THz")
print(f"attempt frequency / zero-field = {omega_main / omega_formula(0):.5f}")
print(f"forward hop rate = {rate_main:.1f} 1/s")
print(f"rate / zero-field one-way rate = "
      f"{rate_main / (omega_formula(0) / (2 * np.pi) * np.exp(-V0 / kT)):.1f}")
print("Neglected effects and limits:")
print(f"rough breakdown field = {field_breakdown:.0f} MV/cm, "
      f"f there = {field_breakdown / critical_field:.4f}")
print(f"relative permittivity = {permittivity:.1f}, Lorentz factor = {lorentz:.4f}")
print(f"barrier with whole tilt x Lorentz factor (unphysical) = {barrier_local:.4f} eV")
print(f"Boltzmann factor gain from it = "
      f"{np.exp((barrier_main - barrier_local) / kT):.1f}")
print(f"critical applied field with it = {critical_field / lorentz:.2f} MV/cm")
print(f"V0 up by {barrier_spread:.1f} eV: Boltzmann factor x "
      f"{np.exp((barrier_main - barrier_high) / kT):.4f}")
print(f"a up by {length_spread:.1f} nm: Boltzmann factor x "
      f"{np.exp((barrier_main - barrier_long) / kT):.3f}")
print(f"field step across sheet of {ion_sheet:.0e} ions/cm2 = {sheet_field:.3f} MV/cm")
print(f"backward / forward rate = {np.exp(-force_main * period / kT):.2e}")
print(f"field where q E a = kT: {kT / period / MVCM_TO_VNM:.3f} MV/cm")
print(f"anharmonic change of rate = {100 * anharmonic:.2f} %")
print(f"hbar omega / kT = {quantum:.4f}")
print(f"quantum change of rate = {100 * (quantum_factor - 1):.3f} %")
print(f"barrier = kT at f = {f_thermal:.4f} (3/2 law: {f_thermal_law:.4f})")
print("ALL CHECKS PASSED")
```

Running it gives:

```
V0 = 1.00 eV, a = 0.50 nm, T = 400 K
ion mass = 60 u, charge = +1 e, kT = 0.03447 eV
critical force = 6.2832 eV/nm
critical field = 62.83 MV/cm
Approach to the critical force (barriers in eV):
  f      full      3/2 law   ratio
  0.00   1.000000  0.942809  1.06066
  0.50   0.342427  0.333333  1.02728
  0.80   0.085199  0.084327  1.01034
  0.90   0.029966  0.029814  1.00508
  0.95   0.010567  0.010541  1.00252
  0.98   0.002669  0.002667  1.00100
fitted exponent, cosine = 1.500002
fitted exponent, two harmonics = 1.500004
prefactor/V0 found near f=1 = 0.942810
relative correction / (1-f) = 0.05000
SiO2 example (barriers in eV):
  MV/cm  f        full     linear   linear/full rate
   2.0   0.03183  0.95051  0.95000  1.015
   5.0   0.07958  0.87817  0.87500  1.096
   8.0   0.12732  0.80812  0.80000  1.266
  10.0   0.15915  0.76269  0.75000  1.445
Main case, field = 8.0 MV/cm:
force = 0.800 eV/nm, f = 0.12732
barrier = 0.80812 eV = 0.029698 hartree
linear law error = -8.12 meV
3/2 law barrier = 0.76861 eV
3/2 law rate / full rate = 3.146
attempt frequency = 1.7861 THz
attempt frequency / zero-field = 0.99592
forward hop rate = 117.5 1/s
rate / zero-field one-way rate = 260.5
Neglected effects and limits:
rough breakdown field = 10 MV/cm, f there = 0.1592
relative permittivity = 3.9, Lorentz factor = 1.9667
barrier with whole tilt x Lorentz factor (unphysical) = 0.6382 eV
Boltzmann factor gain from it = 138.4
critical applied field with it = 31.95 MV/cm
V0 up by 0.1 eV: Boltzmann factor x 0.0562
a up by 0.1 nm: Boltzmann factor x 2.877
field step across sheet of 1e+12 ions/cm2 = 0.464 MV/cm
backward / forward rate = 9.12e-06
field where q E a = kT: 0.689 MV/cm
anharmonic change of rate = -0.92 %
hbar omega / kT = 0.2143
quantum change of rate = 0.383 %
barrier = kT at f = 0.8903 (3/2 law: 0.8898)
ALL CHECKS PASSED
```
